# Linear dichroism sum rule for eg holes at the L2,3 edge: test program

```python
"""
Linear dichroism sum rule for 2p -> 3d absorption of an ion with eg holes only:

    h(3z2-r2) / h(x2-y2) = 3 I_c / (4 I_ab - I_c)

h    : number of holes in an orbital, both spins together
I_c  : integrated absorption (L3 + L2, photon-energy factor removed), field along c
I_ab : the same for one in-plane polarization, averaged over a and b
Intensities are in units of the squared radial dipole integral.
The test diagonalizes the many-electron problem 2p6 3d7 -> 2p5 3d8 and compares
the summed spectra with holes counted directly in the initial state.
Energies are in eV.
"""
from itertools import combinations
from math import factorial
import numpy as np
from scipy.special import lpmv
from scipy.constants import k as k_boltzmann, e as e_charge

# ---------- angular functions on a quadrature grid ----------
nodes, node_weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
mu, phi = [g.ravel() for g in np.meshgrid(nodes, angles, indexing="ij")]
weight = np.repeat(node_weights, 24) * 2 * np.pi / 24
sin_theta = np.sqrt(1 - mu**2)
n_vec = np.array([sin_theta * np.cos(phi), sin_theta * np.sin(phi), mu])


def sym(i, j):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1 / np.sqrt(2)
    return q


# d orbitals as symmetric traceless matrices: 3z2-r2, x2-y2, xy, xz, yz
Q = np.array([np.diag([-1, -1, 2]) / np.sqrt(6), np.diag([1, -1, 0]) / np.sqrt(2),
              sym(0, 1), sym(0, 2), sym(1, 2)])
p_fun = np.sqrt(3 / (4 * np.pi)) * n_vec
d_fun = np.sqrt(15 / (8 * np.pi)) * np.einsum("ig,aij,jg->ag", n_vec, Q, n_vec)
orb = np.vstack([p_fun, d_fun])          # 0-2: p, 3-7: d
assert np.allclose((orb * weight) @ orb.T, np.eye(8), atol=1e-12)

# dipole[e, d, p] = <d| n_e |p>
dipole = np.einsum("g,eg,dg,pg->edp", weight, n_vec, d_fun, p_fun)
M = 15 * np.einsum("edp,efp->edf", dipole, dipole)
table = np.array([np.diag(M[e]) for e in range(3)]).T
expected = np.array([[1, 1, 4], [3, 3, 0], [3, 3, 0], [3, 0, 3], [0, 3, 3]])
assert np.allclose(table, expected, atol=1e-11)
assert np.allclose(M[:, 0, 1], [-np.sqrt(3), np.sqrt(3), 0], atol=1e-11)
# after the in-plane average no coherence between different orbitals is left
for averaged in (M[2], (M[0] + M[1]) / 2):
    assert np.allclose(averaged, np.diag(np.diag(averaged)), atol=1e-11)


def rule(i_c, i_ab):
    return 3 * i_c / (4 * i_ab - i_c)


# ---------- one hole in a coherent mixture of the two eg orbitals ----------
mix_deg = 20.0
t = np.radians(mix_deg)
mixed = np.cos(t) * d_fun[0] + np.sin(t) * d_fun[1]
mix_amp = np.einsum("g,eg,g,pg->ep", weight, n_vec, mixed, p_fun)
mix_I = (mix_amp**2).sum(axis=1)
mix_true = np.cos(t)**2 / np.sin(t)**2
mix_avg = rule(mix_I[2], (mix_I[0] + mix_I[1]) / 2)
mix_a, mix_b = rule(mix_I[2], mix_I[0]), rule(mix_I[2], mix_I[1])
assert abs(mix_avg - mix_true) < 1e-9
assert abs(mix_a - mix_true) > 1 and abs(mix_b - mix_true) > 1

# ---------- orbital angular momentum and spin ----------
L_p = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L_p[a, b, c], L_p[a, c, b] = -1j, 1j
L_d = np.array([[[np.trace(qa @ (l @ qb - qb @ l)) for qb in Q] for qa in Q]
                for l in L_p])
for L, l2 in ((L_p, 2), (L_d, 6)):
    assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
    assert np.allclose(sum(l @ l for l in L), l2 * np.eye(L.shape[1]))
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2

# ---------- Coulomb interaction from multipoles ----------
A = {}
for k in range(1, 5):
    harm = [lpmv(0, k, mu)]
    for m in range(1, k + 1):
        f = lpmv(m, k, mu) * np.sqrt(2 * factorial(k - m) / factorial(k + m))
        harm += [f * np.cos(m * phi), f * np.sin(m * phi)]
    c_k = np.einsum("g,qg,ag,bg->qab", weight, np.array(harm), orb, orb)
    A[k] = np.einsum("qac,qbd->acbd", c_k, c_k)

F2dd, F4dd, F2pd, G1pd, G3pd = 8.0, 5.0, 5.0, 4.0, 2.0
zeta_p, zeta_d = 11.0, 0.1
cubic_large, cubic_small, eg_split = 3.0, 1.0, 0.05
temperature = 300.0
kT = k_boltzmann * temperature / e_charge


def two_body(pd_scale):
    """Antisymmetrized integrals; monopoles are constant in a configuration."""
    P, D = slice(0, 3), slice(3, 8)
    V = np.zeros((8, 8, 8, 8))
    V[D, D, D, D] = F2dd * A[2][D, D, D, D] + F4dd * A[4][D, D, D, D]
    for s in ((P, P, D, D), (D, D, P, P)):
        V[s] = pd_scale * F2pd * A[2][s]
    for s in ((P, D, P, D), (P, D, D, P), (D, P, P, D), (D, P, D, P)):
        V[s] = pd_scale * (G1pd * A[1][s] + G3pd * A[3][s])
    G = np.zeros((16, 16, 16, 16))
    for s in range(2):
        for u in range(2):
            G[s::2, s::2, u::2, u::2] = V
    return G.transpose(0, 2, 1, 3) - G.transpose(0, 2, 3, 1)


def one_body(cubic, split, so_p, so_d):
    h = np.zeros((16, 16), complex)
    h[:6, :6] = so_p * sum(np.kron(L_p[i], S[i]) for i in range(3))
    h[6:, 6:] = so_d * sum(np.kron(L_d[i], S[i]) for i in range(3))
    level = np.array([0.6 * cubic + split / 2, 0.6 * cubic - split / 2,
                      -0.4 * cubic, -0.4 * cubic, -0.4 * cubic])
    h[6:, 6:] += np.diag(np.repeat(level, 2))
    return h


# ---------- determinants as bit strings (bit = 2*orbital + spin) ----------
def determinants(n_p, n_d):
    return [sum(1 << i for i in a + b) for a in combinations(range(6), n_p)
            for b in combinations(range(6, 16), n_d)]


def flip(state, i):
    """Create or remove an electron in spin orbital i, with the fermion sign."""
    below = bin(state & ((1 << i) - 1)).count("1")
    return state ^ (1 << i), -1 if below % 2 else 1


def operator_terms(basis):
    index = {s: n for n, s in enumerate(basis)}
    one, two = [], []
    for col, s in enumerate(basis):
        occ = [i for i in range(16) if s >> i & 1]
        for j in occ:
            s1, g1 = flip(s, j)
            for i in range(16):
                if not s1 >> i & 1:
                    s2, g2 = flip(s1, i)
                    if s2 in index:
                        one.append((index[s2], col, g1 * g2, i, j))
        for j, l in combinations(occ, 2):
            s1, g1 = flip(s, j)
            s2, g2 = flip(s1, l)
            free = [i for i in range(16) if not s2 >> i & 1]
            for i, k in combinations(free, 2):
                target = s2 | (1 << i) | (1 << k)
                if target in index:
                    s3, g3 = flip(s2, k)
                    s4, g4 = flip(s3, i)
                    two.append((index[s4], col, g1 * g2 * g3 * g4, i, k, j, l))
    return len(basis), np.array(one).T, np.array(two).T


def hamiltonian(terms, h, W):
    size, one, two = terms
    H = np.zeros((size, size), complex)
    r, c, g, i, j = one
    np.add.at(H, (r, c), g * h[i, j])
    r, c, g, i, k, j, l = two
    np.add.at(H, (r, c), g * W[i, k, j, l])
    assert np.allclose(H, H.conj().T, atol=1e-10)
    return H


W_full, W_no_pd = two_body(1.0), two_body(0.0)

# check of the many-electron code: free d8 ion, 3F lowest (21 states), 1S highest
free_H = hamiltonian(operator_terms(determinants(6, 8)), one_body(0, 0, 0, 0), W_full)
free_E = np.linalg.eigvalsh(free_H)
racah_B = F2dd / 49 - 5 * F4dd / 441
racah_C = 35 * F4dd / 441
assert abs(free_E[-1] - free_E[0] - 22 * racah_B - 7 * racah_C) < 1e-8
assert np.sum(free_E - free_E[0] < 1e-7) == 21

initial, final = determinants(6, 7), determinants(5, 8)
terms_i, terms_f = operator_terms(initial), operator_terms(final)
final_index = {s: n for n, s in enumerate(final)}
D_op = np.zeros((3, len(final), len(initial)))
for col, s in enumerate(initial):
    for j in range(6):
        s1, g1 = flip(s, j)
        for i in range(6 + j % 2, 16, 2):
            if not s1 >> i & 1:
                s2, g2 = flip(s1, i)
                D_op[:, final_index[s2], col] += g1 * g2 * dipole[:, i // 2 - 3, j // 2]
occupation = np.array([[(s >> 2 * o & 1) + (s >> (2 * o + 1) & 1)
                        for o in range(3, 8)] for s in initial])


def ensemble(H, chosen):
    """Thermal mixture of eigenstates in the space of the chosen determinants."""
    E, U = np.linalg.eigh(H[np.ix_(chosen, chosen)])
    psi = np.zeros((len(H), len(chosen)), complex)
    psi[chosen] = U
    w = np.exp(-(E - E[0]) / kT)
    w /= w.sum()
    return psi, w, 2 - occupation.T @ (np.abs(psi)**2 @ w)


def spectrum(psi, w, cubic, W):
    E, U = np.linalg.eigh(hamiltonian(terms_f, one_body(cubic, eg_split, zeta_p, zeta_d), W))
    lines = np.array([np.abs(U.conj().T @ (D_op[e] @ psi))**2 @ w for e in range(3)])
    return E - E[0], lines


def c_and_ab(lines):
    total = lines.sum(axis=1)
    return total[2], (total[0] + total[1]) / 2


# ---------- filled t2g shell: the conditions of the sum rule ----------
H_large = hamiltonian(terms_i, one_body(cubic_large, eg_split, zeta_p, zeta_d), W_full)
t2g_bits = sum(1 << i for i in range(10, 16))
filled = [n for n, s in enumerate(initial) if s & t2g_bits == t2g_bits]
psi, w, holes = ensemble(H_large, filled)
lower_pop = 1 / (1 + np.exp(-eg_split / kT))
assert np.allclose(holes, [1 + lower_pop, 2 - lower_pop, 0, 0, 0], atol=1e-8)
E_f, lines = spectrum(psi, w, cubic_large, W_full)
I_c, I_ab = c_and_ab(lines)
true_ratio, rule_ratio = holes[0] / holes[1], rule(I_c, I_ab)
assert abs(rule_ratio - true_ratio) < 1e-8
assert abs(lines[0].sum() - lines[1].sum()) < 1e-8
assert abs(15 * I_c / 4 - holes[0]) < 1e-8
assert abs(15 * (4 * I_ab - I_c) / 12 - holes[1]) < 1e-8

# integration over the L3 region only, with and without core-valence multipoles
cut = 12.5
L3_c, L3_ab = c_and_ab(lines[:, E_f < cut])
L3_ratio = rule(L3_c, L3_ab)
E_0, lines_0 = spectrum(psi, w, cubic_large, W_no_pd)
L3_c0, L3_ab0 = c_and_ab(lines_0[:, E_0 < cut])
L3_ratio0 = rule(L3_c0, L3_ab0)
assert abs(L3_c0 / I_c - 2 / 3) < 1e-8 and abs(L3_ab0 / I_ab - 2 / 3) < 1e-8
assert abs(L3_ratio0 - true_ratio) < 1e-7
assert abs(L3_ratio - true_ratio) > 1e-3

# photon-energy factor left in, and an isotropic background left in
edge = 800.0
omega_ratio = rule(*c_and_ab(lines * (edge + E_f)))
background = 0.1 * (I_c + 2 * I_ab) / 3
background_ratio = rule(I_c + background, I_ab + background)
assert 1 < background_ratio < true_ratio

# ---------- t2g shell free to open: size of the error ----------
open_cases = []
for cubic in (cubic_large, cubic_small):
    H = hamiltonian(terms_i, one_body(cubic, eg_split, zeta_p, zeta_d), W_full)
    psi_o, w_o, h_o = ensemble(H, list(range(len(initial))))
    c_o, ab_o = c_and_ab(spectrum(psi_o, w_o, cubic, W_full)[1])
    h_pi = h_o[3] + h_o[4]
    assert abs(15 * c_o - 4 * h_o[0] - 3 * h_pi) < 1e-8
    assert abs(15 * ab_o - h_o[0] - 3 * h_o[1] - 3 * h_o[2] - 1.5 * h_pi) < 1e-8
    assert abs(15 * (c_o + 2 * ab_o) - 6 * h_o.sum()) < 1e-8
    apparent = (4 * h_o[0] + 3 * h_pi) / (4 * h_o[1] + 4 * h_o[2] + h_pi)
    assert abs(rule(c_o, ab_o) - apparent) < 1e-8
    open_cases.append((cubic, h_o, c_o, ab_o, rule(c_o, ab_o)))
assert open_cases[0][1][2:].sum() < 0.5 < open_cases[1][1][2:].sum()

# ---------- numbers for the text ----------
print("Angular weights times 15 for field along x, y, z (no unit)")
for name, row in zip(("3z2-r2", "x2-y2", "xy", "xz", "yz"), table):
    print(f"  {name:7s}", " ".join(f"{abs(v):.3f}" for v in row))
print("  eg cross term, x and y:", f"{M[0, 0, 1]:.4f} {M[1, 0, 1]:.4f}")
print("Model parameters (eV)")
print(f"  F2dd {F2dd}, F4dd {F4dd}, F2pd {F2pd}, G1pd {G1pd}, G3pd {G3pd}")
print(f"  spin-orbit 2p {zeta_p}, 3d {zeta_d}; eg splitting {eg_split}")
print(f"  cubic field, large {cubic_large}, small {cubic_small}")
print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Determinants: initial {len(initial)}, final {len(final)}")
print("Filled t2g shell, large cubic field")
print(f"  electron share in x2-y2: {lower_pop:.4f}")
print(f"  holes in 3z2-r2: {holes[0]:.4f}, in x2-y2: {holes[1]:.4f}")
print(f"  I_c  = {I_c:.5f} (squared radial integral)")
print(f"  I_ab = {I_ab:.5f} (squared radial integral)")
print(f"  I_c/I_ab = {I_c / I_ab:.4f}")
print(f"  hole ratio, counted:  {true_ratio:.4f}")
print(f"  hole ratio, sum rule: {rule_ratio:.4f}")
print(f"L3 only, window {cut} eV above the lowest final state")
print(f"  L3 share for c: {L3_c / I_c:.4f}, for ab: {L3_ab / I_ab:.4f}")
print(f"  hole ratio from L3 only: {L3_ratio:.4f}")
print(f"  L3 shares without core-valence multipoles: {L3_c0 / I_c:.4f} {L3_ab0 / I_ab:.4f}")
print(f"  hole ratio from L3 only in that case: {L3_ratio0:.4f}")
print(f"Photon-energy factor kept, edge at {edge:.0f} eV: ratio {omega_ratio:.4f}")
print(f"Background of 10 percent of the mean intensity: ratio {background_ratio:.4f}")
for cubic, h_o, c_o, ab_o, app in open_cases:
    print(f"t2g shell free, cubic field {cubic} eV")
    print("  holes 3z2-r2, x2-y2, xy, xz, yz:", " ".join(f"{v:.4f}" for v in h_o))
    print(f"  total t2g holes: {h_o[2:].sum():.4f}")
    print(f"  I_c = {c_o:.5f}, I_ab = {ab_o:.5f} (squared radial integral)")
    print(f"  eg hole ratio, counted: {h_o[0] / h_o[1]:.4f}, sum rule: {app:.4f}")
print(f"One hole in a coherent eg mixture, mixing angle {mix_deg:.0f} degrees")
print("  I_a, I_b, I_c (squared radial integral):", " ".join(f"{v:.5f}" for v in mix_I))
print(f"  hole ratio, counted: {mix_true:.4f}, from a,b average: {mix_avg:.4f}")
print(f"  from a alone: {mix_a:.4f}, from b alone: {mix_b:.4f}")
print("no test failed")
```

It prints:

```
Angular weights times 15 for field along x, y, z (no unit)
  3z2-r2  1.000 1.000 4.000
  x2-y2   3.000 3.000 0.000
  xy      3.000 3.000 0.000
  xz      3.000 0.000 3.000
  yz      0.000 3.000 3.000
  eg cross term, x and y: -1.7321 1.7321
Model parameters (eV)
  F2dd 8.0, F4dd 5.0, F2pd 5.0, G1pd 4.0, G3pd 2.0
  spin-orbit 2p 11.0, 3d 0.1; eg splitting 0.05
  cubic field, large 3.0, small 1.0
Temperature 300 K, kT = 0.02585 eV
Determinants: initial 120, final 270
Filled t2g shell, large cubic field
  electron share in x2-y2: 0.8737
  holes in 3z2-r2: 1.8737, in x2-y2: 1.1263
  I_c  = 0.49965 (squared radial integral)
  I_ab = 0.35017 (squared radial integral)
  I_c/I_ab = 1.4269
  hole ratio, counted:  1.6636
  hole ratio, sum rule: 1.6636
L3 only, window 12.5 eV above the lowest final state
  L3 share for c: 0.6122, for ab: 0.6499
  hole ratio from L3 only: 1.5185
  L3 shares without core-valence multipoles: 0.6667 0.6667
  hole ratio from L3 only in that case: 1.6636
Photon-energy factor kept, edge at 800 eV: ratio 1.6643
Background of 10 percent of the mean intensity: ratio 1.5856
t2g shell free, cubic field 3.0 eV
  holes 3z2-r2, x2-y2, xy, xz, yz: 1.8253 1.1274 0.0171 0.0151 0.0151
  total t2g holes: 0.0472
  I_c = 0.49279, I_ab = 0.35361 (squared radial integral)
  eg hole ratio, counted: 1.6190, sum rule: 1.6041
t2g shell free, cubic field 1.0 eV
  holes 3z2-r2, x2-y2, xy, xz, yz: 0.9543 0.9503 0.3682 0.3636 0.3636
  total t2g holes: 1.0954
  I_c = 0.39991, I_ab = 0.40005 (squared radial integral)
  eg hole ratio, counted: 1.0042, sum rule: 0.9995
One hole in a coherent eg mixture, mixing angle 20 degrees
  I_a, I_b, I_c (squared radial integral): 0.00804 0.15649 0.23547
  hole ratio, counted: 7.5486, from a,b average: 7.5486
  from a alone: -3.4746, from b alone: 1.8091
no test failed
```
